# Why Perfectly Pinned Interface States Still Carry Charge: a numerical check

```python
"""Perfect pinning with charged interface states.

Result under test: as the interface-state density D grows, the offset
u = E_F - E_CNL tends to zero, but the state charge tends to
    Q_limit = C*W - Q_sc(phi_0),   W = phi_m - chi - phi_0.
C = capacitance per area of the interface layer, divided by e^2.
phi_m = metal work function, chi = electron affinity,
phi_0 = E_c - E_CNL, barrier = E_c - E_F at the interface,
Q_sc = semiconductor space charge. Charges are in units of +e.
Internal units: eV, angstrom, e. Material inputs are rough values for
indium on n-type silicon.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import solve_bvp
from scipy.linalg import solve_banded
from scipy.optimize import brentq
from scipy.special import expit

# Constants and conversions
EPS0 = const.epsilon_0 / const.e * 1e-10       # e/(V angstrom)
HBAR2_M = const.hbar**2 / const.m_e / const.e * 1e20  # eV angstrom^2
BOHR = const.physical_constants["Bohr radius"][0] * 1e10
TO_UC_CM2 = const.e * 1e6 * 1e16               # from e/angstrom^2
TO_MV_CM = 100.0                               # from V/angstrom

# Rough inputs
temperature = 300.0
kT = const.k * temperature / const.e
phi_m, chi, phi_0, gap = 4.10, 4.05, 0.75, 1.12
thickness, kappa_layer, kappa_semi = 5.0, 4.0, 11.7
doping, bulk_offset = 1e-8, 0.20
density_ref = 0.04
state_depth, metal_rs = 3.0, 2.4
layer_barrier, tunnel_mass = 3.0, 0.26
eps_layer, eps_semi = kappa_layer * EPS0, kappa_semi * EPS0
C = eps_layer / thickness
W = phi_m - chi - phi_0

# Energy ladder of states, measured from the neutrality level
level_step = 1e-4
level_count = round(gap / level_step)
levels = phi_0 - gap + (np.arange(level_count) + 0.5) * level_step


def state_charge(barrier, density, curvature=0.0):
    """Empty donor-like states minus filled acceptor-like states."""
    weight = 1.0 + curvature * levels**2
    filled = expit((phi_0 - barrier - levels) / kT)
    neutral = np.sum(weight[levels < 0])
    return density * level_step * (neutral - np.sum(weight * filled))


def space_charge(barrier):
    v = (barrier - bulk_offset) / kT
    energy = max(np.expm1(-v) + v, 0.0)
    return np.sign(v) * np.sqrt(2 * eps_semi * doping * kT * energy)


def solve_contact(density, work=phi_m, width=thickness, curvature=0.0):
    """Barrier and state charge from occupation and Gauss's law."""
    def imbalance(barrier):
        return (eps_layer / width * (work - chi - barrier)
                - state_charge(barrier, density, curvature)
                - space_charge(barrier))
    barrier = brentq(imbalance, 0.0, 1.1, xtol=1e-14, rtol=1e-14)
    return barrier, state_charge(barrier, density, curvature)


# Linear charge law against explicit thermal occupation
for offset in (-0.15, 0.05, 0.30):
    counted = state_charge(phi_0 - offset, density_ref)
    assert abs(counted / (-density_ref * offset) - 1) < 1e-3

# Space-charge formula against a numerical Poisson solution
bend = (phi_0 - bulk_offset) / kT
edge = np.sqrt(2 * bend)
x = np.linspace(0, 20, 500)
rest = np.maximum(edge - x, 0)
poisson = solve_bvp(lambda s, y: np.vstack((y[1], 1 - np.exp(-y[0]))),
                    lambda a, b: np.array([a[0] - bend, b[0]]),
                    x, np.vstack((rest**2 / 2, -rest)),
                    tol=1e-6, max_nodes=20000)
assert poisson.success
numerical_sc = -poisson.y[1, 0] * np.sqrt(eps_semi * doping * kT)
assert abs(numerical_sc / space_charge(phi_0) - 1) < 1e-4

# Sweep of the density, compared with the closed barrier formula
Q_sc0 = space_charge(phi_0)
Q_limit = C * W - Q_sc0
factors = np.array([0.01, 0.1, 1, 10, 100, 1000])
rows = []
for density in factors * density_ref:
    barrier, charge = solve_contact(density)
    S = C / (C + density)
    formula = S * (phi_m - chi) + (1 - S) * phi_0
    formula -= space_charge(barrier) / (C + density)
    assert abs(barrier - formula) < 3e-4
    rows.append((density, barrier, phi_0 - barrier, charge))
rows = np.array(rows)
assert np.all(np.diff(np.abs(rows[:, 2])) < 0)
assert np.all(np.diff(np.abs(rows[:, 3])) > 0)
assert abs(rows[-1, 2]) < 1e-4
assert abs(rows[-1, 3] / Q_limit - 1) < 1e-3

# Rate of approach to the limit
C_sc = (space_charge(phi_0 + 1e-4) - space_charge(phi_0 - 1e-4)) / 2e-4
approach = (1 - rows[4, 3] / Q_limit) * rows[4, 0]
assert abs(approach / (C + C_sc) - 1) < 5e-3

# Limit for other metals, widths and a curved density of states
for work in (phi_m, chi + phi_0, 5.2):
    for width in (5.0, 10.0):
        for curvature in (0.0, 4.0):
            got = solve_contact(1000 * density_ref, work, width,
                                curvature)[1]
            want = eps_layer / width * (work - chi - phi_0) - Q_sc0
            assert abs(got / want - 1) < 1e-3
Q_matched = solve_contact(1000 * density_ref, chi + phi_0)[1]

# Pinning slope from two work functions
S_ref = C / (C + density_ref)
S_numeric = (solve_contact(density_ref, phi_m + 0.05)[0]
             - solve_contact(density_ref, phi_m - 0.05)[0]) / 0.1
assert abs(S_numeric - S_ref) < 1e-3

# Energy minimum: add electrons one by one to discrete levels
area = 1e6
number = np.arange(1, 6001)
shares = []
for density in (density_ref, 100 * density_ref):
    filling = np.cumsum((number - 0.5) / (density * area))
    field_energy = number**2 / (2 * C * area)
    best = np.argmin(number * W + filling + field_energy)
    predicted = -W * C * density / (C + density) * area
    assert abs(number[best] - predicted) < 1.5
    share = filling[best] / (filling[best] + field_energy[best])
    assert abs(share - C / (C + density)) < 1e-3
    shares.append(share)

# Poisson equation on a grid with spread states and Thomas-Fermi
# screening in the metal. Electron spill-out at the metal surface, which
# acts the other way and can outweigh the screening, is left out.
k_fermi = (9 * np.pi / 4)**(1 / 3) / (metal_rs * BOHR)
screening = np.sqrt(np.pi * BOHR / (4 * k_fermi))


def grid_charge(density, depth, step, metal_length=0.0):
    """State charge; doping charge is left out of this calculation."""
    n_metal = round(metal_length / step)
    n_layer = round(thickness / step)
    n_semi = round(12 * depth / step)
    z = (np.arange(n_semi) + 0.5) * step
    eps = np.r_[np.full(n_metal, EPS0), np.full(n_layer, eps_layer),
                np.full(n_semi, eps_semi)]
    response = np.r_[np.full(n_metal, EPS0 / screening**2),
                     np.zeros(n_layer),
                     density / depth * np.exp(-z / depth)] * step
    target = np.r_[np.zeros(n_metal + n_layer), np.full(n_semi, W)]
    link = 2 / (step * (1 / eps[:-1] + 1 / eps[1:]))
    matrix = np.zeros((3, len(eps)))
    matrix[0, 1:] = -link
    matrix[2, :-1] = -link
    matrix[1] = response
    matrix[1, :-1] += link
    matrix[1, 1:] += link
    matrix[1, 0] += 2 * eps[0] / step
    potential = solve_banded((1, 1), matrix, response * target)
    charge = response * (target - potential)
    return np.sum(charge[n_metal + n_layer:])


sheet = W * C * density_ref / (C + density_ref)
assert abs(grid_charge(density_ref, 0.01, 0.001) / sheet - 1) < 2e-3
spread = grid_charge(density_ref, state_depth, 0.005)
coarse = grid_charge(density_ref, state_depth, 0.010)
mesh_shift = abs(coarse / spread - 1)
assert mesh_shift < 1e-3
spread_limit = grid_charge(1e4 * density_ref, state_depth, 0.005)
assert abs(spread_limit / (C * W) - 1) < 5e-3
both = grid_charge(density_ref, state_depth, 0.005, 6.0)
screened_limit = W / (1 / C + screening / EPS0)
screened_grid = grid_charge(1e4 * density_ref, state_depth, 0.005, 6.0)
assert abs(screened_grid / screened_limit - 1) < 5e-3

# Sizes of other neglected effects. The image-force formula assumes that
# the interface states screen like a metal; the layer transmission
# assumes the free-electron mass.
semi_field = Q_sc0 / eps_semi
image_lowering = np.sqrt(semi_field / (4 * np.pi * eps_semi))
decay = np.sqrt(2 * layer_barrier / HBAR2_M)
transmission = np.exp(-2 * decay * thickness)
E00 = 0.5 * np.sqrt(HBAR2_M / tunnel_mass * doping / eps_semi)
layer_field = abs(W) / thickness

print("Indium on n-type silicon, rough inputs")
print(f"temperature {temperature:.0f} K; kT {kT:.5f} eV")
print(f"work function {phi_m:.2f} eV; affinity {chi:.2f} eV")
print(f"phi_0 {phi_0:.2f} eV; gap {gap:.2f} eV")
print(f"layer {thickness:.1f} angstrom; kappa {kappa_layer:.1f}")
print(f"semiconductor kappa {kappa_semi:.1f}")
print(f"doping {doping * 1e24:.1e} per cm3")
print(f"bulk E_c-E_F {bulk_offset:.2f} eV")
print(f"mismatch W {W:.3f} eV")
print(f"C {C:.6f} per eV angstrom^2")
print(f"reference D {density_ref:.3f} per eV angstrom^2")
print(f"  = {density_ref * 1e16:.2e} per eV cm2")
print(f"S at reference D: formula {S_ref:.4f}, solved {S_numeric:.4f}")
print("D [1/(eV A^2)], barrier [eV], E_F-E_CNL [eV], Q_is [e/A^2]")
for density, barrier, offset, charge in rows:
    print(f"{density:9.4f} {barrier:9.5f} {offset:11.3e} {charge:11.4e}")
print(f"C*W {C * W:.4e} e/angstrom^2")
print(f"space charge at phi_0 {Q_sc0:.4e} e/angstrom^2")
print(f"limiting state charge {Q_limit:.4e} e/angstrom^2")
print(f"  = {Q_limit * TO_UC_CM2:.3f} uC/cm2")
print(f"area per extra electron {1 / abs(Q_limit):.0f} angstrom^2")
print(f"limiting layer field {layer_field:.3f} V/angstrom")
print(f"  = {layer_field * TO_MV_CM:.1f} MV/cm")
print(f"C_sc {C_sc:.3e} per eV angstrom^2")
print(f"matched metal (W=0), largest D: Q_is {Q_matched:.3e} e/A^2")
print(f"filling share of stored energy, reference D {shares[0]:.4f}")
print(f"filling share of stored energy, 100 times D {shares[1]:.5f}")
print("Neglected effects (grid charges omit doping)")
print(f"state depth {state_depth:.1f} angstrom; metal r_s {metal_rs:.1f}")
print(f"sheet charge, reference D {sheet:.4e} e/angstrom^2")
print(f"spread-state charge, reference D {spread:.4e} e/angstrom^2")
print(f"mesh shift on doubling step {100 * mesh_shift:.5f} percent")
print(f"spread-state charge, 10000 times D {spread_limit:.4e} e/A^2")
print(f"Thomas-Fermi screening length {screening:.3f} angstrom")
print(f"spread and screened, reference D {both:.4e} e/angstrom^2")
print(f"screened limit {screened_limit:.4e} e/angstrom^2")
print(f"  ratio to unscreened limit {screened_limit / (C * W):.3f}")
print(f"semiconductor field behind states {semi_field * TO_MV_CM:.4f} MV/cm")
print(f"image-force lowering if states screen {image_lowering:.4f} eV")
print(f"layer tunnel barrier {layer_barrier:.1f} eV")
print(f"layer transmission, free-electron mass {transmission:.2e}")
print(f"tunnel mass {tunnel_mass:.2f} m_e; E00 {E00:.5f} eV")
print("done: every assertion held")
```

Output:

```
Indium on n-type silicon, rough inputs
temperature 300 K; kT 0.02585 eV
work function 4.10 eV; affinity 4.05 eV
phi_0 0.75 eV; gap 1.12 eV
layer 5.0 angstrom; kappa 4.0
semiconductor kappa 11.7
doping 1.0e+16 per cm3
bulk E_c-E_F 0.20 eV
mismatch W -0.700 eV
C 0.004421 per eV angstrom^2
reference D 0.040 per eV angstrom^2
  = 4.00e+14 per eV cm2
S at reference D: formula 0.0995, solved 0.0995
D [1/(eV A^2)], barrier [eV], E_F-E_CNL [eV], Q_is [e/A^2]
   0.0004   0.11388   6.361e-01 -2.5432e-04
   0.0040   0.38082   3.692e-01 -1.4767e-03
   0.0400   0.67979   7.021e-02 -2.8086e-03
   0.4000   0.74228   7.716e-03 -3.0865e-03
   4.0000   0.74922   7.793e-04 -3.1173e-03
  40.0000   0.74992   7.800e-05 -3.1204e-03
C*W -3.0948e-03 e/angstrom^2
space charge at phi_0 2.6035e-05 e/angstrom^2
limiting state charge -3.1208e-03 e/angstrom^2
  = -5.000 uC/cm2
area per extra electron 320 angstrom^2
limiting layer field 0.140 V/angstrom
  = 14.0 MV/cm
C_sc 2.484e-05 per eV angstrom^2
matched metal (W=0), largest D: Q_is -2.603e-05 e/A^2
filling share of stored energy, reference D 0.0995
filling share of stored energy, 100 times D 0.00110
Neglected effects (grid charges omit doping)
state depth 3.0 angstrom; metal r_s 2.4
sheet charge, reference D -2.7867e-03 e/angstrom^2
spread-state charge, reference D -2.5979e-03 e/angstrom^2
mesh shift on doubling step 0.00004 percent
spread-state charge, 10000 times D -3.0901e-03 e/A^2
Thomas-Fermi screening length 0.524 angstrom
spread and screened, reference D -1.9213e-03 e/angstrom^2
screened limit -2.1801e-03 e/angstrom^2
  ratio to unscreened limit 0.704
semiconductor field behind states 0.0403 MV/cm
image-force lowering if states screen 0.0223 eV
layer tunnel barrier 3.0 eV
layer transmission, free-electron mass 1.40e-04
tunnel mass 0.26 m_e; E00 0.00106 eV
done: every assertion held
```
